# Threshold divergence of LO-phonon emission in a single-subband quantum wire: test program

```python
# Result under test: for an electron in one subband of a quantum wire, coupled
# to bulk dispersionless LO phonons, the unbroadened emission rate obeys
#   W -> C / sqrt(eps),  eps = (axial kinetic energy) - (phonon energy) -> 0+
#   C = e^2 omega kappa (N+1) sqrt(m/2) I(k0) / (4 pi^2 hbar)
# kappa = 1/eps_inf - 1/eps_static, N = phonon occupation,
# k0 = wavevector of an electron with kinetic energy hbar*omega,
# I(q) = integral d^2p |F(p)|^2/(q^2+p^2), F = transform of the cross-section density.
# Internal units: eV, nm, s.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import exp1, j0, jn_zeros

pi = np.pi
hbar = sc.hbar / sc.e
e2 = sc.e / sc.epsilon_0 * 1e9            # e^2/epsilon_0 in eV nm
mass_ratio, hw, eps_inf, eps_static = 0.067, 0.036, 10.9, 12.9
a, temperature = 4.0, 300.0
h2m = sc.hbar**2 / (mass_ratio * sc.m_e) / sc.e * 1e18   # hbar^2/m, eV nm^2
kT = sc.k * temperature / sc.e
omega = hw / hbar
kappa = 1 / eps_inf - 1 / eps_static
N = 1 / np.expm1(hw / kT)
k0 = np.sqrt(2 * hw / h2m)


def coupling_squared(Q2):
    """Volume times squared Froehlich matrix element, eV^2 nm^3."""
    return e2 * hw * kappa / (2 * Q2)


# ---- coupling strength: phonon exchange must restore static screening ----
def oscillator_ground(g, size=60):
    off = g * np.sqrt(np.arange(1, size))
    H = np.diag(np.arange(size, dtype=float)) + np.diag(off, 1) + np.diag(off, -1)
    return np.linalg.eigvalsh(H)[0]


g = 0.3
exchange = (oscillator_ground(2 * g) - 2 * oscillator_ground(g)) / g**2
Q2_test = 0.17
screened = e2 / (eps_inf * Q2_test) + exchange * coupling_squared(Q2_test) / hw
assert abs(screened / (e2 / (eps_static * Q2_test)) - 1) < 1e-9

# ---- form factors computed from real-space densities ----
nodes, weights = np.polynomial.legendre.leggauss(300)
p_max = 3.0
p = 0.5 * p_max * (nodes + 1)
wp = 0.5 * p_max * weights


def form_factor_squared(density, r_max):
    r = 0.5 * r_max * (nodes + 1)
    wr = 0.5 * r_max * weights * 2 * pi * r * density(r)
    return (j0(np.outer(p, r)) @ wr / wr.sum())**2


F2_gauss = form_factor_squared(lambda r: np.exp(-r**2 / a**2), 30.0)
R_hard = 8.0
F2_hard = form_factor_squared(lambda r: j0(jn_zeros(0, 1)[0] * r / R_hard)**2, R_hard)


def transverse_integral(q, F2):
    return np.sum(wp * 2 * pi * p * F2 / (q**2 + p**2))


def golden_rule(k_initial, e_final, occupation, F2):
    """Rate from the phonon sum, with a narrow Gaussian for energy conservation."""
    width = 0.01 * e_final
    u = np.linspace(-1.1, 1.1, 8001)
    dk = (u[1] - u[0]) * np.sqrt(2 * e_final / h2m)
    k_final = u[np.abs(u) > 0.9] * np.sqrt(2 * e_final / h2m)
    mismatch = (0.5 * h2m * k_final**2 - e_final) / width
    delta = np.exp(-0.5 * mismatch**2) / (width * np.sqrt(2 * pi))
    Q2 = (k_initial - k_final)[:, None]**2 + p[None, :]**2
    inner = coupling_squared(Q2) @ (wp * 2 * pi * p * F2)
    return 2 * pi / hbar * occupation * np.sum(inner * delta) * dk / (2 * pi)**3


def emission_from_definition(eps, F2=F2_gauss):
    return golden_rule(np.sqrt(2 * (hw + eps) / h2m), eps, N + 1, F2)


# ---- derived formulas ----
def G(s):
    return np.exp(s) * exp1(s)


def I_gauss(q):
    return pi * G(0.5 * (q * a)**2)


def channel_rate(k_initial, e_final, occupation):
    kf = np.sqrt(2 * e_final / h2m)
    bracket = I_gauss(abs(k_initial - kf)) + I_gauss(k_initial + kf)
    return e2 * omega * kappa * occupation / (8 * pi**2) * bracket / (h2m * kf)


def emission(eps):
    return channel_rate(np.sqrt(2 * (hw + eps) / h2m), eps, N + 1)


def threshold_constant(I_value):
    return e2 * omega * kappa * (N + 1) * I_value / (4 * pi**2 * np.sqrt(2 * h2m))


C = threshold_constant(I_gauss(k0))
s0 = 0.5 * (k0 * a)**2
A = 2 * s0 * (1 + s0 - 1 / G(s0))

# ---- tests of the rate and of its threshold law ----
for q in (0.1, k0, 0.6):
    assert abs(transverse_integral(q, F2_gauss) / I_gauss(q) - 1) < 1e-6
for eps in (1e-5, 1e-3, 1e-2, 3e-2):      # Gaussian width gives errors near 4e-5
    assert abs(emission_from_definition(eps) / emission(eps) - 1) < 5e-4
slopes = []
for F2 in (F2_gauss, F2_hard):
    low, high = (emission_from_definition(x * hw, F2) for x in (1e-5, 1e-4))
    slopes.append(np.log(high / low) / np.log(10))
    assert abs(slopes[-1] + 0.5) < 2e-4
    C_shape = threshold_constant(transverse_integral(k0, F2))
    assert abs(low * np.sqrt(1e-5 * hw) / C_shape - 1) < 3e-4
x_low, x_high = 1e-4, 1e-2
scaled = [emission_from_definition(x * hw) * np.sqrt(x) for x in (x_low, x_high)]
A_numeric = (scaled[1] / scaled[0] - 1) / (x_high - x_low)
assert abs(A_numeric - A) < 0.02          # next order in x_high is neglected

# ---- integrability ----
window = 0.005
mean_rate = quad(lambda u: 2 * u * emission(u * u), 0, np.sqrt(window))[0] / window
mean_formula = 2 * C / np.sqrt(window) * (1 + A * window / (3 * hw))
assert abs(mean_rate / mean_formula - 1) < 0.01

# ---- lifetime of the final state and the broadened peak ----
W_abs_bottom = N / (N + 1) * C / np.sqrt(hw)
assert abs(golden_rule(0.0, hw, N, F2_gauss) / W_abs_bottom - 1) < 5e-4
gamma = 0.5 * hbar * W_abs_bottom


def convolved(y):
    """Lorentzian average of 1/sqrt(x), x > 0, in units of the half-width."""
    f = lambda u: 2 / pi / ((u * u - y)**2 + 1)
    return quad(f, 0, 3)[0] + quad(f, 3, np.inf)[0]


for y in (-2.0, 0.0, 0.7, 4.0):
    assert abs(convolved(y) - (1 / np.sqrt(y + 1j)).real) < 1e-6
best = minimize_scalar(lambda y: -convolved(y), bounds=(0, 3), method="bounded",
                       options={"xatol": 1e-7})
peak_factor = (np.sqrt(3) / 2)**1.5
assert abs(best.x - 1 / np.sqrt(3)) < 1e-3
assert abs(-best.fun - peak_factor) < 1e-6
W_peak = peak_factor * C / np.sqrt(gamma)
eps_c = (hbar * C)**(2 / 3)
assert abs(hbar * C / np.sqrt(eps_c) / eps_c - 1) < 1e-10

# ---- sizes of neglected effects ----
spacing = h2m / a**2
upper_fraction = 1 - (1 - np.exp(-spacing / kT))**2
alpha_np = 0.6                             # rough nonparabolicity, 1/eV
mass_factor = 1 + alpha_np * spacing       # transverse kinetic energy = spacing/2
k0_np = k0 * np.sqrt(mass_factor + alpha_np * hw)
C_change = np.sqrt(mass_factor) * I_gauss(k0_np) / I_gauss(k0) - 1
zone_drop, lattice = 0.005, 0.565          # rough LO energy drop (eV), lattice (nm)
dispersion_shift = zone_drop * np.sin(np.sqrt(k0**2 + 1 / a**2) * lattice / 4)**2
line_density = 0.01                        # per nm
blocking = 0.5 * line_density * np.sqrt(2 * pi * h2m / kT)
screening = e2 * I_gauss(k0) / (4 * pi**2 * eps_inf) * line_density / kT
eps_work = 0.010
absorb_work = channel_rate(np.sqrt(2 * (hw + eps_work) / h2m), 2 * hw + eps_work, N)

print(f"effective mass = {mass_ratio} m0; temperature = {temperature:.0f} K")
print(f"LO phonon energy = {hw*1e3:.1f} meV; wire radius parameter a = {a:.1f} nm")
print(f"relative permittivities: high-frequency {eps_inf}, static {eps_static}")
print(f"kappa times epsilon_0 = {kappa:.5f}; phonon occupation N = {N:.4f}")
print(f"omega = {omega:.4e} 1/s; hbar^2/m = {h2m:.4f} eV nm^2")
print(f"k0 = {k0:.4f} 1/nm; s0 = {s0:.4f}; G(s0) = {G(s0):.4f}; I(k0) = {I_gauss(k0):.4f}")
print(f"C = {C*np.sqrt(1e3):.4e} meV^0.5/s")
print(f"correction coefficient A: formula {A:.4f}, from definition {A_numeric:.4f}")
print(f"log-log slope: Gaussian wire {slopes[0]:.5f}, hard-wall wire {slopes[1]:.5f}")
print(f"hard-wall wire radius = {R_hard:.1f} nm")
print("eps (meV) | W (1/s) | C/sqrt(eps) (1/s) | W sqrt(eps)/C | hbar W/eps")
for eps in (1e-5, 1e-4, 1e-3, 1e-2, 3e-2):
    W = emission(eps)
    print(f"{eps*1e3:6.2f} | {W:.4e} | {C/np.sqrt(eps):.4e} | "
          f"{W*np.sqrt(eps)/C:.5f} | {hbar*W/eps:.4g}")
print(f"mean rate over first {window*1e3:.0f} meV = {mean_rate:.4e} 1/s")
print(f"same mean from expansion = {mean_formula:.4e} 1/s")
print(f"eps_c where hbar C/sqrt(eps) = eps: {eps_c*1e3:.2f} meV")
print(f"absorption rate at subband bottom = {W_abs_bottom:.4e} 1/s")
print(f"final-state half-width gamma = {gamma*1e3:.3f} meV")
print(f"broadened peak: factor {peak_factor:.4f}, at eps = {gamma/np.sqrt(3)*1e3:.3f} meV")
print(f"broadened peak rate = {W_peak:.3e} 1/s; hbar times it = {hbar*W_peak*1e3:.1f} meV")
print(f"subband spacing = {spacing*1e3:.1f} meV")
print(f"intersubband emission opens at E = {(hw+spacing)*1e3:.1f} meV")
print(f"thermal fraction in upper subbands = {upper_fraction*100:.1f} %")
print(f"nonparabolicity {alpha_np} 1/eV at fixed transverse wavefunction: bottom mass +{(mass_factor-1)*100:.1f} %, "
      f"C {C_change*100:+.2f} %")
print(f"rough LO drop at zone edge = {zone_drop*1e3:.0f} meV, lattice = {lattice} nm")
print(f"LO dispersion shift at typical wavevector = {dispersion_shift*1e3:.4f} meV")
print(f"line density = {line_density*1e7:.1e} 1/cm")
print(f"Pauli blocking at subband bottom, upper estimate = {blocking*100:.1f} %")
print(f"static screening of coupling amplitude, estimate at threshold = {screening*100:.1f} %")
print(f"intrasubband absorption at eps = {eps_work*1e3:.0f} meV: {absorb_work:.3e} 1/s, "
      f"{absorb_work/emission(eps_work)*100:.1f} % of emission")
print("done: every assertion held")
```

Printed output:

```
effective mass = 0.067 m0; temperature = 300 K
LO phonon energy = 36.0 meV; wire radius parameter a = 4.0 nm
relative permittivities: high-frequency 10.9, static 12.9
kappa times epsilon_0 = 0.01422; phonon occupation N = 0.3306
omega = 5.4694e+13 1/s; hbar^2/m = 1.1373 eV nm^2
k0 = 0.2516 1/nm; s0 = 0.5065; G(s0) = 0.9160; I(k0) = 2.8777
C = 2.8628e+13 meV^0.5/s
correction coefficient A: formula 0.4201, from definition 0.4183
log-log slope: Gaussian wire -0.49998, hard-wall wire -0.49998
hard-wall wire radius = 8.0 nm
eps (meV) | W (1/s) | C/sqrt(eps) (1/s) | W sqrt(eps)/C | hbar W/eps
  0.01 | 2.8631e+14 | 2.8628e+14 | 1.00012 | 1.885e+04
  0.10 | 9.0635e+13 | 9.0529e+13 | 1.00117 | 596.6
  1.00 | 2.8958e+13 | 2.8628e+13 | 1.01154 | 19.06
 10.00 | 1.0003e+13 | 9.0529e+12 | 1.10500 | 0.6584
 30.00 | 6.6195e+12 | 5.2267e+12 | 1.26647 | 0.1452
mean rate over first 5 meV = 2.6087e+13 1/s
same mean from expansion = 2.6104e+13 1/s
eps_c where hbar C/sqrt(eps) = eps: 7.08 meV
absorption rate at subband bottom = 1.1854e+12 1/s
final-state half-width gamma = 0.390 meV
broadened peak: factor 0.8059, at eps = 0.225 meV
broadened peak rate = 3.694e+13 1/s; hbar times it = 24.3 meV
subband spacing = 71.1 meV
intersubband emission opens at E = 107.1 meV
thermal fraction in upper subbands = 12.4 %
nonparabolicity 0.6 1/eV at fixed transverse wavefunction: bottom mass +4.3 %, C -1.57 %
rough LO drop at zone edge = 5 meV, lattice = 0.565 nm
LO dispersion shift at typical wavevector = 0.0125 meV
line density = 1.0e+05 1/cm
Pauli blocking at subband bottom, upper estimate = 8.3 %
static screening of coupling amplitude, estimate at threshold = 4.7 %
intrasubband absorption at eps = 10 meV: 1.074e+12 1/s, 10.7 % of emission
done: every assertion held
```
